# Can nonmagnetic calculations give the formation energy of FeSi?

**Question**

I am comparing iron silicides that might form at an Fe/Si interface, and I need the formation energy of FeSi from density-functional calculations. A spin-polarized run on FeSi converges to zero moment, with the same energy as a run without spin. I therefore intend to switch spin polarization off for FeSi, bcc Fe and Si, which saves time and treats all three alike. The compound I care about is nonmagnetic, so is this adequate? If not, which way does the formation energy move, by how much, and does it matter for the competition between FeSi and FeSi$_2$?

**Answer**

It is adequate for FeSi and for Si, but not for bcc Fe. A formation energy is a difference, and one of the energies subtracted belongs to a ferromagnet. Without spin polarization the iron reference lies too high, so FeSi appears too strongly bound. Treating the three solids alike means giving each the same freedom to polarize, not forcing the same zero moment on each.

**The sign of the error**

Let $E$ be the lowest energy when the two spin densities may differ, and $E^{\rm NM}$ the lowest energy when they are forced to be equal everywhere. Both are taken with the same functional, the same numerical settings and, for now, the same atomic positions. Per atom, the formation energy of FeSi is

$$
E_f=\tfrac12\left[E({\rm FeSi})-E({\rm Fe})-E({\rm Si})\right],
$$

where $E({\rm FeSi})$ is per formula unit and the elements are per atom. Define the magnetic energies per iron atom,

$$
D=E^{\rm NM}({\rm Fe})-E({\rm Fe}),\qquad
D_c=E^{\rm NM}({\rm FeSi})-E({\rm FeSi}).
$$

Neither can be negative. States with equal spin densities are a subset of the states searched in the polarized calculation, and a minimum over a larger set cannot lie higher. For bcc iron the polarized minimum has a moment and lies lower, so $D>0$.

Silicon is nonmagnetic, so $E^{\rm NM}({\rm Si})=E({\rm Si})$. Inserting $E^{\rm NM}=E+D$ for iron and $E^{\rm NM}=E+D_c$ for the compound gives

$$
\begin{aligned}
E_f^{\rm NM}
&=\tfrac12\left[E({\rm FeSi})+D_c-E({\rm Fe})-D-E({\rm Si})\right]\\
&=E_f-\tfrac12(D-D_c).
\end{aligned}
$$

Your spin-polarized run on FeSi says that $D_c=0$. Hence

$$
E_f^{\rm NM}=E_f-\frac D2 .
$$

The error is negative: the compound looks too stable by half the magnetic energy of an iron atom. For a compound with iron fraction $x$ the same subtraction gives $-x(D-D_c)$ per atom, with $D_c$ still counted per iron atom.

The argument needs the true polarized minimum. If a spin-polarized run starts with equal spin densities, both spins feel the same potential, and the iteration can keep them equal. Such a run returns $E^{\rm NM}$ although spin was switched on. Start bcc iron with a finite moment, and start the compound from several finite moments before calling it nonmagnetic.

**Where the magnetic energy comes from**

A mean-field model of the iron $d$ electrons shows what is lost. Let there be $N$ $d$ electrons per atom and a moment of $m$ Bohr magnetons, so that

$$
n_\uparrow=\frac{N+m}{2},\qquad n_\downarrow=\frac{N-m}{2}.
$$

Let $F(n)$ be the band energy when the lowest $n$ states of one spin are filled. An interaction $I n_\uparrow n_\downarrow$ equals $I(N^2-m^2)/4$. At fixed $N$ its first part is a constant and can be dropped, leaving the Stoner energy

$$
E(m)=F(n_\uparrow)+F(n_\downarrow)-\frac{I m^2}{4}.
$$

Adding an electron costs the energy of the highest filled level, so $F'(n)=\varepsilon(n)$. Since $dn_\uparrow/dm=\tfrac12$ and $dn_\downarrow/dm=-\tfrac12$,

$$
\frac{dE}{dm}=\tfrac12\left[\varepsilon(n_\uparrow)-\varepsilon(n_\downarrow)-Im\right].
$$

At a minimum inside the allowed range the bracket vanishes. If the minimum lies at the largest allowed moment, where the majority band is full, the bracket only has to be zero or negative there.

Near $m=0$ a second derivative decides. With $\rho$ the density of states per spin at the Fermi level, $d\varepsilon/dn=1/\rho$. The difference $\varepsilon(n_\uparrow)-\varepsilon(n_\downarrow)$ then grows as $m/\rho$, and

$$
E''(0)=\tfrac12\left(\frac1\rho-I\right).
$$

The nonmagnetic state is unstable when $I\rho>1$. This is a local criterion. A state that is stable against small moments can still lie above one with a large moment.

**A worked size for $D$**

Take five $d$ orbitals per atom on a bcc lattice. The first-neighbour hoppings are $-0.60$, $0.40$ and $-0.10$ eV for $\sigma$, $\pi$ and $\delta$ bonds. Second neighbours are included, with hopping falling as distance to the power $-5$. I use $N=7$ and $I=0.80$ eV, round values in the rough range appropriate to iron. The $5\times5$ Hamiltonian is diagonalized on a uniform mesh of $26^3$ wave vectors, the levels are filled for each trial moment, and the lowest $E(m)$ is selected.

On this mesh the levels run from $-2.87$ to $1.92$ eV. The mesh misses the band extrema, which lie at $-2.89$ and $1.93$ eV, but the moment and $D$ below are unchanged to the digits shown on meshes of $40^3$ and $54^3$ points. The minimum lies at $m=3.00$, the largest moment possible with seven electrons in ten spin orbitals. Relative to the nonmagnetic state, the band energy rises by 1.162 eV, while the exchange term gains

$$
\frac{Im^2}{4}=\frac{0.80\times3.00^2}{4}=1.800\ {\rm eV}.
$$

Therefore

$$
D=1.800-1.162=0.638\ {\rm eV\ per\ Fe},
$$

or 61.6 kJ/mol of iron.

For the correct formation energy of FeSi I take $-0.40$ eV/atom as a rough input; this model does not derive it. The fully nonmagnetic value is then

$$
E_f^{\rm NM}=-0.40-\frac{0.638}{2}=-0.72\ {\rm eV/atom}.
$$

Per mole of FeSi this is $-139$ kJ instead of $-77$ kJ. The error is 80% of the correct value, although the compound itself was treated correctly.

**Why FeSi can stay nonmagnetic**

A schematic gapped spectrum shows how the same interaction can magnetize iron and leave a compound alone. Suppose that bonding to silicon leaves six $d$ electrons per iron atom. For each spin, three states fill a lower band of width $w_1$, and two empty states lie above a gap $G$ in a band of width $w_2$. Both densities of states are uniform. This spectrum is assumed, not calculated for FeSi.

To make a moment $m=2q$, remove $q$ electrons from the top of the minority lower band and put $q$ into the bottom of the majority upper band, with $0\le q\le2$. Measure energies from the top of the lower band. The density there is $3/w_1$, so the removed electrons come from a strip of depth $qw_1/3$. Their average energy is $-qw_1/6$, and removing them costs $q^2w_1/6$. The upper density is $2/w_2$, so the added electrons fill a strip of height $qw_2/2$ and have average energy $G+qw_2/4$. The exchange gain is $Im^2/4=Iq^2$. Altogether,

$$
E(q)-E(0)=qG+q^2(A-I),\qquad A=\frac{w_1}{6}+\frac{w_2}{4}.
$$

The linear gap term wins at small $q$, so any nonzero gap protects the nonmagnetic state against small moments. Large moments are excluded for certain if $A\ge I$, which requires wide enough bands. Take $w_1=4.0$, $w_2=2.0$ and $G=0.10$ eV. Then $A=1.17$ eV exceeds $I=0.80$ eV. At $m=2$, for example, the cost is 1.267 eV and the gain 0.800 eV. The minimum is at zero moment, $D_c=0$, and the error is $-D/2$.

Now narrow the bands to $w_1=1.5$ and $w_2=0.8$ eV at the same gap and the same $I$. This gives $A=0.45$ eV and

$$
E(q)-E(0)=0.10\,q-0.35\,q^2\quad\hbox{(eV)}.
$$

At $q=2$, or $m=4$, the result is $0.20-1.40=-1.20$ eV, so this hypothetical compound is magnetic with $D_c=1.20$ eV. The formation-energy error becomes

$$
-\tfrac12(0.638-1.200)=+0.28\ {\rm eV/atom}.
$$

The sign has reversed. "Too negative" therefore holds when the compound gains less magnetic energy per iron atom than the reference does, and a nonmagnetic compound meets that condition.

This example also shows why small starting moments are not enough. The energy rises from $q=0$ to $q=0.10/(2\times0.35)=0.14$, or $m\approx0.29$. A downhill search started below that moment returns to zero and misses the magnetic minimum.

**What happens to the silicide competition**

FeSi$_2$ has iron fraction $x=1/3$. If it too is nonmagnetic, its error is $-D/3$ per atom, smaller than the $-D/2$ of FeSi. A ranking by formation energy per atom is therefore biased towards FeSi by

$$
\frac D2-\frac D3=\frac D6=0.106\ {\rm eV/atom}.
$$

With a rough correct value of $-0.30$ eV/atom for FeSi$_2$, the nonmagnetic value is $-0.51$ eV/atom. The separation between the two silicides grows from 0.10 to 0.21 eV/atom.

Reactions show where the error enters. For

$$
{\rm Fe}+{\rm FeSi_2}\rightarrow2\,{\rm FeSi},
$$

the elements cancel between the two sides, and the correct reaction energy is

$$
4(-0.40)-3(-0.30)=-0.70\ {\rm eV}.
$$

One atom of elemental iron is consumed, so the nonmagnetic calculation subtracts a further $D$ and gives $-1.34$ eV. The driving energy for FeSi to grow between iron and FeSi$_2$ is nearly doubled. In contrast,

$$
{\rm FeSi}+{\rm Si}\rightarrow{\rm FeSi_2}
$$

has energy $3(-0.30)-2(-0.40)=-0.10$ eV in both treatments, because no elemental iron takes part.

The rule is general for nonmagnetic compounds. Their errors, $-xD$ per atom, are linear in composition. If a compound at $x$ is compared with a mixture of two others at $x_1$ and $x_2$, with atomic fractions $\lambda$ and $1-\lambda$, conservation of iron requires $x=\lambda x_1+(1-\lambda)x_2$. The mixture then has error $-\lambda x_1D-(1-\lambda)x_2D=-xD$, the same as the compound, and the error cancels. It does not cancel when elemental iron is a competitor.

A phase can also be invented this way. A nonmagnetic compound whose correct formation energy lies between 0 and $xD$ is unstable against the elements, yet its nonmagnetic formation energy is negative. At $x=1/2$ this false window is 0.32 eV/atom wide in the model. These are statements about energies; which silicide appears first at an interface also depends on nucleation and diffusion.

**Does another nonmagnetic iron lattice help?**

Nonmagnetic iron need not prefer bcc. I repeated the band calculation for fcc, with the hopping rescaled to give the same rms band width as in bcc. If the short-range repulsion varies as the square of the hopping, this choice also makes the repulsion energies equal, so they drop out of the comparison.

In this model nonmagnetic fcc lies 0.187 eV/Fe below nonmagnetic bcc, but still $0.638-0.187=0.451$ eV/Fe above ferromagnetic bcc. With that reference the FeSi error shrinks from $-0.32$ to $-0.23$ eV/atom. These sizes are not predictions for real iron: with first-neighbour hopping only, nonmagnetic fcc lies 0.14 eV/Fe above nonmagnetic bcc instead of below it. Density-functional calculations usually put nonmagnetic fcc closer to the ferromagnetic ground state than this model does, so the remaining error can be smaller. More generally, the error for a nonmagnetic compound stays negative for any nonmagnetic reference that lies above the ferromagnetic ground state.

**Does the error vanish at annealing temperature?**

"Nonmagnetic" in the calculation means zero spin density everywhere. A paramagnet can instead carry local moments that point in disordered directions. Losing long-range order does not by itself remove the exchange energy that formed the moments.

A classical mean-field estimate gives the cost of disorder. Let $M$ be the fractional order, with energy $-JM^2/2$ per atom. Each moment feels a field energy $JM$, so

$$
M=\coth y-\frac1y,\qquad y=\frac{JM}{k_BT}.
$$

For small $y$ the right side is $y/3$, and order disappears at $k_BT_C=J/3$. The energy above the fully ordered state is therefore

$$
\frac J2(1-M^2)=\frac32k_BT_C(1-M^2).
$$

With a rough Curie temperature of 1040 K, complete disorder costs 0.134 eV/Fe. At a 900 K anneal, numerical solution gives $M=0.455$ and a cost of 0.107 eV/Fe. Disordered moments of unchanged size would thus still leave iron about 0.5 eV/Fe below the nonmagnetic state in this model. This compares energies. The entropy of the disordered moments lowers the free energy of magnetic iron further.

Two other corrections are smaller. Heating the electrons from 20 to 900 K, at a fixed exchange field, lowers the free energy by 0.065 eV/Fe in the nonmagnetic state and by 0.006 eV/Fe in the ferromagnetic one, which reduces the difference by about 0.06 eV/Fe. Letting nonmagnetic iron relax its volume lowers its energy too. With a rough bulk modulus $B=250$ GPa, atomic volume $V=11.7$ Å$^3$ and volume strain $s=0.08$, the elastic estimate $BVs^2/2$ is also about 0.06 eV/Fe. Neither is large enough to change the sign here.

**How close is the model to real iron?**

The moment of 3.0 Bohr magnetons is well above the rough measured value of 2.2, so the model is too strongly magnetic. Changing $I$ to 0.75 or 0.85 eV at $N=7$ gives $D=0.53$ or 0.75 eV/Fe. Changing $N$ to 6.8 or 7.2 at $I=0.80$ eV gives 0.60 or 0.62 eV/Fe. The moment stays at 2.8 or more in all four cases. Lowering $I$ to 0.55 eV at $N=7$ does bring the moment to 2.2, but $D$ then falls to 0.19 eV/Fe, well below the density-functional value given next. At this filling, one value of $I$ does not reproduce both the moment and the magnetic energy. The model also omits $s$–$d$ hybridization and any response of the bands to the moment. Take the sign and the mechanism from it, not the size of $D$. Common gradient-corrected functionals give a magnetic energy of roughly half an electronvolt per atom for bcc iron. That would put the FeSi error near $-0.25$ eV/atom rather than $-0.32$. For your own work, calculate $D$ with your own functional.

**What to run**

Use spin polarization for bcc Fe, starting from a finite moment. Once FeSi has been shown to have its lowest energy at zero moment, you may run it without spin and combine it with the polarized iron energy, provided that the functional, the atomic potentials and the numerical accuracy match. The same applies to Si. A ferromagnetic silicide such as Fe$_3$Si needs spin polarization for the compound as well.

If you already have a set of nonmagnetic formation energies for nonmagnetic compounds, you need not repeat them all. Calculate $D$ once for the iron reference you used and add $xD$ to each value per atom.
